# How logarithmic recovery steepens the exponent of a delayed bias-temperature measurement

Ten threshold-voltage readings are taken on a transistor model whose shift grows during stress as $t^{0.15}$. Each reading is made 1 s after the stress is removed, and the stress times run from 10 s to $10^4$ s. A straight line fitted to the logarithms of the readings has slope 0.202. With a delay of 1 ms the slope is 0.173, and with 1 μs it is 0.152. The degradation law is the same in all three cases, and every reading within a series has the same delay.

It is tempting to argue that a fixed delay removes a fixed share of the shift, so that it changes the prefactor and leaves the exponent alone. The model below is a counter-example: its delay removes a fixed number of millivolts, which is a large share of a small shift and a small share of a large one.

## The model: capture

All shifts are magnitudes, so the negative sign of the shift in a p-channel device plays no part. Let $t$ be the stress time and $t_d$ the delay. The shift at the end of stress, before any recovery, is $S(t)$; the delayed reading is $M(t,t_d)$; the loss is $R=S-M$. The intrinsic exponent $n$ means the exponent of $S$. It does not mean the exponent of some component that survives recovery, which is a different quantity.

The traps are independent and first order. They do not emit during stress or capture during recovery, and each contributes a fixed amount to the threshold shift. Order them by capture time and let $G$, in millivolts, be the shift that all traps up to a given one would produce if full. Choose the capture times

$$\tau_c=\left(\frac{G}{a}\right)^{1/n},\qquad a=\frac{A}{\Gamma(1-n)},\qquad 0<n<1,$$

with times in seconds. A trap empty at the start is filled after stress $t$ with probability $1-e^{-t/\tau_c}$, so

$$S(t)=\int_0^\infty dG\,\left(1-e^{-t/\tau_c}\right).$$

Since $G=a\tau_c^n$, we have $dG=an\tau_c^{n-1}d\tau_c$. Put $u=t/\tau_c$. Then $\tau_c=t/u$ and $d\tau_c=-t\,du/u^2$; the minus sign is absorbed by reversing the limits, and

$$S(t)=an\,t^n\int_0^\infty u^{-n-1}(1-e^{-u})\,du .$$

Integrate by parts, using $-u^{-n}/n$ as the integral of $u^{-n-1}$. The boundary term $-u^{-n}(1-e^{-u})/n$ vanishes at infinity because $n>0$, and at zero because it behaves as $u^{1-n}$ with $n<1$. What remains is

$$\frac1n\int_0^\infty u^{-n}e^{-u}\,du=\frac{\Gamma(1-n)}{n}.$$

Hence $S(t)=a\,\Gamma(1-n)\,t^n=At^n$. The traps are exponential one by one, and their spread of capture times produces the power law.

## The model: recovery

Let slow capture go with slow emission:

$$\tau_e=\tau_0e^{G/B}.$$

Then $dG=B\,d\tau_e/\tau_e$, so each e-fold of emission time holds the same shift $B$. A trap contributes to the loss if it was filled during stress and emptied during the delay:

$$R(t,t_d)=\int_0^\infty dG\,\left(1-e^{-t/\tau_c}\right)\left(1-e^{-t_d/\tau_e}\right).$$

Suppose that the traps able to emit within the delay were all filled by the stress. The first bracket is then 1 wherever the second matters. With $v=t_d/\tau_e$ and $x=t_d/\tau_0$,

$$R=B\int_{\tau_0}^{\infty}\frac{d\tau_e}{\tau_e}\left(1-e^{-t_d/\tau_e}\right)=B\int_0^x\frac{1-e^{-v}}{v}\,dv .$$

Integration by parts gives

$$\int_0^x\frac{1-e^{-v}}{v}dv=(1-e^{-x})\ln x-\int_0^x e^{-v}\ln v\,dv .$$

The integral of $e^{-v}\ln v$ from 0 to infinity is $-\gamma$, where $\gamma=0.577$ is Euler's constant. Its part from $x$ to infinity, again by parts, is $e^{-x}\ln x+E_1(x)$, with $E_1(x)=\int_x^\infty e^{-v}dv/v$. Therefore

$$-\int_0^x e^{-v}\ln v\,dv=\gamma+e^{-x}\ln x+E_1(x).$$

The terms in $e^{-x}\ln x$ cancel, leaving

$$R(t_d)=B\left[\ln x+\gamma+E_1(x)\right].$$

For $t_d\gg\tau_0$ the last term is negligible and the recovery is logarithmic. The stress time has dropped out.

This rests on the traps being filled. Those that emit within the delay have roughly $\tau_e<t_d$, or $G<B\ln(t_d/\tau_0)$. The slowest of them to capture has

$$\tau_*=\left[\frac{B\ln(t_d/\tau_0)}{a}\right]^{1/n},$$

and the formula needs $t\gg\tau_*$. Traps further up the list have emission times that grow exponentially with $G$, so their share of the loss dies away quickly. Once these times exceed a thousand delays, their precise values hardly matter, because such a trap is emptied with a probability below 0.1 %.

## The counter-example in numbers

Take $A=5$ mV at 1 s, $n=0.15$, $\tau_0=1$ μs and $B=0.20$ mV per e-fold, which is 0.46 mV per decade of delay. For a delay of 1 s, $x=10^6$ and

$$R=0.20\,(13.816+0.577)=2.879\ \text{mV}.$$

The filling time is $\tau_*=0.039$ s, far below the first stress time of 10 s. Subtraction gives:

| $t$ (s) | $S$ (mV) | $M$ (mV) | $R/S$ |
|---|---|---|---|
| 10 | 7.063 | 4.184 | 0.408 |
| 100 | 9.976 | 7.098 | 0.289 |
| 1000 | 14.092 | 11.213 | 0.204 |
| 10000 | 19.905 | 17.027 | 0.145 |

Over these three decades $S$ grows by a factor $19.905/7.063=2.82$, and $M$ by $17.027/4.184=4.07$. The exponent drawn through the two end readings is $\ln4.07/\ln1000=0.203$, although $\ln2.82/\ln1000=0.150$. The least-squares slope through all ten readings is 0.2017.

These values do not depend on trusting the subtraction formula. A direct sum over 200,000 traps, each with its own capture and emission exponentials, was tested against $S-R$ at all ten stress times and at delays of 1 μs, 1 ms and 1 s. The two agree within 0.001 mV.

At short stress they part company. For $t=0.01$ s and a delay of 1 s the formula gives $-0.373$ mV, while the trap sum gives $+0.106$ mV. The formula has subtracted charge that was never captured.

## The correct general statement

Let $S=At^n$, let the delay be the same for all readings, and let $0<R<S$. No trap model is needed now, and $R$ may depend on $t$. Define

$$\rho=\frac RS,\qquad \mu=\frac{d\ln R}{d\ln t},\qquad n_m=\frac{d\ln M}{d\ln t}.$$

Then

$$n_m=n+(n-\mu)\frac{\rho}{1-\rho}.$$

The delayed reading has a larger local exponent than the intrinsic law when $\mu<n$, the same exponent when $\mu=n$, and a smaller one when $\mu>n$.

To prove this, differentiate $M=S-R$ with respect to $\ln t$. By definition $dS/d\ln t=nS$ and $dR/d\ln t=\mu R$, so

$$n_m=\frac{nS-\mu R}{S-R}=\frac{n-\mu\rho}{1-\rho}.$$

Write the numerator as $n(1-\rho)+(n-\mu)\rho$ and divide by $1-\rho$; the statement follows. Because $\rho/(1-\rho)$ is positive, the sign of $n-\mu$ decides the direction.

The same condition can be read from the lost fraction. From $\ln\rho=\ln R-\ln S$ it follows that $d\rho/d\ln t=(\mu-n)\rho$. The exponent is therefore steepened when the lost fraction falls with stress time. How the loss depends on delay does not enter this condition: logarithmic recovery steepens the exponent if its amplitude grows more slowly with stress than the shift does.

### Loss independent of stress time

In the counter-example $\mu=0$, and

$$n_m=\frac{n}{1-\rho}.$$

At 10 s this is $0.15/(1-0.408)=0.253$; at $10^4$ s it is $0.15/(1-0.145)=0.175$. For small $\rho$ the excess is approximately $n\rho$. As $\rho$ approaches 1 the expression diverges, but this is not a physical divergence. Here $S=R$ would occur at $t=(2.879/5)^{1/0.15}\approx0.025$ s, which is below $\tau_*$, where the assumption of filled traps has already failed.

The local exponent falls as stress continues. Since $d\rho/d\ln t=-n\rho$,

$$\frac{dn_m}{d\ln t}=\frac{n}{(1-\rho)^2}(-n\rho)=-n_m(n_m-n),$$

where the last step uses $n_m-n=n\rho/(1-\rho)$. The log-log curve bends downwards and its slope tends to $n$ from above.

A longer delay at fixed stress time has the opposite effect. Write $n_m=nS/(S-R)$. For $t_d\gg\tau_0$, $dR/d\ln t_d=B$, so

$$\frac{dn_m}{d\ln t_d}=\frac{nS}{(S-R)^2}B=\frac{n_mB}{M}.$$

At 10 s of stress and 1 s of delay this is $0.253\times0.20/4.184=0.012$ per e-fold, or about 0.028 per decade of delay.

### Loss governed by the ratio of delay to stress time

Let the surviving fraction be $f(\xi)$, with $\xi=t_d/t$ and $f$ decreasing. Then $M=Sf$, and at fixed delay $d\ln\xi/d\ln t=-1$, so

$$n_m=n-\frac{d\ln f}{d\ln\xi}>n .$$

For the logarithmic form $f=1-b\ln(1+\xi/\xi_0)$, with positive constants $b$ and $\xi_0$ and in the range where $f>0$, the excess is

$$n_m-n=\frac{b}{f}\,\frac{\xi}{\xi+\xi_0}.$$

This recovery also steepens the exponent. If the delay is instead made proportional to the stress time, $\xi$ and $f$ are constant and the readings have exponent $n$.

## From the local slope to the fitted slope

A fit reports one number for a curve whose slope varies, so it remains to show that the fit is steepened as well. Let $x_i=\ln t_i$ be $N$ points with equal spacing $h$, let $y_i=\ln M_i$, and let $s_j=(y_{j+1}-y_j)/h$ be the segment slopes. The least-squares slope is

$$b_{\rm fit}=\frac{\sum_i(x_i-\bar x)y_i}{\sum_i(x_i-\bar x)^2}.$$

Insert $y_i=y_1+h\sum_{j<i}s_j$. The constant $y_1$ drops out because the deviations $x_i-\bar x$ sum to zero. Segment $j$ enters every point with $i>j$, so its coefficient in the numerator is

$$h\sum_{i=j+1}^{N}h\left(i-\frac{N+1}{2}\right)=h^2\,\frac{(N-j)(N+j+1)-(N-j)(N+1)}{2}=\frac{h^2j(N-j)}{2}.$$

The denominator is $h^2N(N^2-1)/12$. Hence

$$b_{\rm fit}=\sum_{j=1}^{N-1}w_js_j,\qquad w_j=\frac{6j(N-j)}{N(N^2-1)}.$$

The weights are positive and add to 1, as the case of equal slopes shows. Each $s_j$ is the mean of $n_m$ over its segment. If $n_m>n$ throughout the window, then $b_{\rm fit}>n$.

For ten readings the middle segment has weight $150/990=0.15$ and each end segment $54/990=0.055$. The fitted 0.202 accordingly lies between the local exponents at the two ends, 0.253 and 0.175. The largest deviation of a reading from the fitted line is 4.1 % of the line's value. With scatter of that size the curvature could pass unnoticed, and the slope would still be wrong.

## Two controls that change only the emission times

The general statement predicts that the same capture kinetics can give an unchanged or even a reduced exponent.

For the first control, make emission independent of capture, with emission times spread uniformly in $\ln\tau_e$ over $L$ e-folds starting at $\tau_0$. If the upper end is far beyond the delay, every part of the filled population loses the fraction $[\ln x+\gamma+E_1(x)]/L$. Choose $L=S(10\ \text{s})/B=7.063/0.20=35.3$. The loss after 10 s of stress is then $B[\ln x+\gamma+E_1(x)]$, the same logarithmic curve as before. After longer stress, however, the loss grows in proportion to $S$, so $\mu=n$.

The trap sum with this pairing gives a fitted exponent of 0.1500 at a delay of 1 s. A recovery curve recorded after one stress time thus cannot tell whether the exponent is distorted. The two models agree on that curve, except at delays far longer than those used here, and differ in what happens to it after longer stress.

For the second control, let the traps that capture last emit first, with $\tau_e=(100\ \text{s}^2)/\tau_c$. After a delay of 1 s a filled trap survives with probability $e^{-\tau_c/(100\ \text{s})}$. Charge captured well after 100 s is lost before it is read, the reading saturates, and the fitted exponent drops to 0.028.

## Recovering the intrinsic exponent

If the loss does not depend on stress time, it cancels from the difference of two readings with the same delay. For stress times in the ratio $q$,

$$M(qt)-M(t)=A(qt)^n-R-At^n+R=At^n(q^n-1).$$

The increments follow a power law with exponent $n$. Here $q=10^{1/3}$, and the first increment is $7.063\,(10^{0.05}-1)=0.86$ mV. A line through the logarithms of the nine increments has slope 0.1500, obtained from the same 1 s readings that gave 0.2017.

The price is sensitivity to noise. With independent readout noise of 0.05 mV, the standard deviation of the exponent is 0.0011 for the direct fit and 0.0061 for the increments. The direct fit is more precise but has a bias of 0.052, about eight times the larger standard deviation.

The premise can be examined by reading at two delays. The model predicts

$$M(t,1\ \text{ms})-M(t,1\ \text{s})=2.879-1.497=1.382\ \text{mV}$$

at every stress time in the window. A difference that grows with $t$ shows that the loss is not constant at both delays. If the 1 s loss varies with $t$, the increments of the 1 s readings are biased too, unless the varying part of that loss is proportional to $S$. A constant difference is necessary but not sufficient, because it says nothing about charge lost before the shorter delay.

## What the error does to a lifetime

Let the criterion be a shift of 50 mV under the stress condition itself. The intrinsic law reaches it at $t=(50/5)^{1/0.15}=4.64\times10^6$ s, or 53.7 days. The line fitted to the 1 s readings reaches it at $1.78\times10^6$ s, or 20.6 days.

Every reading lies below the true shift, yet the predicted life is too short. The fitted line starts below $S$ but is steeper, and it crosses $S$ at $1.1\times10^5$ s, where the shift is about 28.5 mV. For a criterion below that value the same line would predict too long a life.

The delayed shift itself does not reach 50 mV early. It needs $S=52.88$ mV, which takes longer than the intrinsic law by a factor $(52.88/50)^{1/0.15}\approx1.45$. The short prediction comes from extending a curved log-log plot as a straight line.

## Beside a real gate stack

The parameters are round values, not fitted to data, meant to illustrate negative-bias instability of a p-channel transistor with a SiO₂/HfO₂ stack at 125 °C. The stack has 0.8 nm of SiO₂ and 2.5 nm of HfO₂, with an equivalent oxide thickness of 1.29 nm. An overdrive of 1.0 V divided by this thickness gives 7.8 MV/cm in the SiO₂ and 1.5 MV/cm in the HfO₂, neglecting the finite thickness of the inversion layer and the depletion charge. These figures are below rough short-term breakdown values of 10 and 4 MV/cm, but the margin in the SiO₂ is not secure. The depletion charge adds about 1.5 MV/cm at a doping of $10^{18}$ cm⁻³ and 3.6 MV/cm at $5\times10^{18}$ cm⁻³, while an inversion layer equivalent to 0.4 nm of oxide removes about 1.8 MV/cm. Breakdown during days of stress is not excluded. The assumption most directly at stake is that the loss is independent of stress time. If the 1 s loss grows as $t^{0.05}$ from its value at 10 s, the fitted exponent falls from 0.202 to 0.192; growth as $t^{0.15}$ would remove the steepening. With the $t^{0.05}$ growth the increments give 0.161 instead of 0.150. Trapped charge also reduces the stress field. With $S=At^n(1-S/V)^3$, where $V=1.0$ V is the overdrive and the power 3 is a rough choice, the fitted exponent without delay is 0.145 and with 1 s delay, the loss being held at 2.879 mV, 0.197. The shift is then no longer a pure power law, and the increments give 0.140. The steepening survives, but the time to 50 mV rises to $1.3\times10^7$ s, 2.8 times the simple value. The lifetimes above therefore illustrate the fitting error and are not predictions for a device.

Other neglected effects differ widely in size. The readings interrupt the stress, but the traps emptied in 1 s refill early in the next stress interval, and the fitted exponent stays at 0.2017. A constant temperature offset that lowers all readings by 0.35 mV acts as additional loss and raises the exponent to 0.211. Among devices of 10 μm² the loss varies by about 0.04 mV because the number of traps varies, if all traps shift the threshold equally; unequal shifts with the same mean would increase the variation. Most of this is a fixed difference between devices: on one device the loss scatters by only about 0.009 mV from run to run, so the 0.04 mV should not be treated as readout noise. The reading itself also carries the randomness of capture, and on a device stressed afresh it scatters by 0.023 mV at 10 s and 0.037 mV at $10^4$ s. A trap 0.5 nm deep shifts by 0.39 eV between stress and readout; if its level crosses the Fermi level midway, it is empty under stress 0.35 % of the time. A level that ends closer to the Fermi level under stress would be empty more often, and for such traps the assumption of complete filling is weaker. The numerical output below lists some of these estimates with their inputs.

## Values computed for the example and the checks

```
Inputs: A = 5.0 mV at 1 s, n = 0.15, tau0 = 1e-06 s
Loss rate B = 0.20 mV per e-fold = 0.461 mV per decade
Readings: 10 from 10 s to 10000 s, log-spaced
Delay 1e-06 s: loss 0.159 mV, fitted exponent 0.1521
Delay 1e-03 s: loss 1.497 mV, fitted exponent 0.1727
Delay 1e+00 s: loss 2.879 mV, fitted exponent 0.2017
t = 10 s, delay 1 s: S = 7.063 mV, M = 4.184 mV, R/S = 0.408, local exponent 0.2532
t = 100 s, delay 1 s: S = 9.976 mV, M = 7.098 mV, R/S = 0.289, local exponent 0.2108
t = 1000 s, delay 1 s: S = 14.092 mV, M = 11.213 mV, R/S = 0.204, local exponent 0.1885
t = 10000 s, delay 1 s: S = 19.905 mV, M = 17.027 mV, R/S = 0.145, local exponent 0.1754
Largest deviation of 1 s data from fitted line: 4.13 %
Filling time tau_star for 1 s delay: 0.0390 s
Stress 0.01 s, delay 1 s: formula -0.373 mV, traps 0.106 mV
Control, independent emission: fitted exponent 0.1500
Control, reversed pairing: fitted exponent 0.0282
Exponent from increments of 1 s data: 0.1500
Readout noise 0.05 mV: exponent s.d. direct 0.0011, increments 0.0061
Criterion 50 mV: true-law lifetime 4.642e+06 s = 53.7 days
Lifetime from 1 s delayed fit: 1.778e+06 s = 20.6 days
Delayed fit crosses true law at 1.100e+05 s
Shift at 10 years of stress: law 94.2 mV, delayed fit 142.1 mV
Neglected effects (1 s delay unless stated):
Interrupted stress: fitted exponent 0.2017
Loss growing as t^0.05: fitted exponent 0.1921
Overdrive 1000 mV, rough acceleration power 3
Field feedback: exponent no delay 0.1448, delayed 0.1972
Field feedback: true lifetime to 50 mV 1.295e+07 s
Offset 0.35 mV (rough 0.5 K x 0.7 mV/K): exponent 0.2109
Stack: 0.8 nm SiO2 (k 3.9) + 2.5 nm HfO2 (k 20), EOT 1.288 nm
Overdrive field: SiO2 7.77 MV/cm, HfO2 1.51 MV/cm
Charge density for S at 1e4 s: 3.33e+11 cm^-2
Area 10 um2: 0.597 uV per charge, loss s.d. 0.041 mV
T = 398.15 K, kT = 0.0343 eV; level shift at 0.5 nm depth 0.388 eV
Empty fraction under stress, level crossing midway: 0.35 %
```
